# Magnon spin current in a spin chain with site-dependent bath temperatures

## What symmetry and dimensions allow

Take an open chain of classical unit spins $\mathbf m_n$ near the $+z$ direction, each coupled to its own heat bath at temperature $T_n$. Write the small transverse part as $\psi_n=m_n^x+im_n^y$. The exchange torque about $z$ between neighbours is proportional to $\mathrm{Im}(\psi_n^*\psi_{n+1})$, so it changes sign when every $m^y$ is reversed. The energy of a chain with exchange and a field along $z$ does not change under this reversal. If all baths share one temperature and the steady state is the Boltzmann distribution, the mean torque therefore equals its own negative and vanishes.

Dimensions and linearity give the rest. A spin current is angular momentum per time, which is an energy. In a linearized theory, covariances are linear in the noise power, hence in the $kT_i$. With uniform exchange energy $J$, field energy $h$ and damping $\alpha$,

$$j_n=\sum_i G_{ni}(\alpha,h/J)\,kT_i,\qquad \sum_iG_{ni}=0 .$$

The second relation expresses zero current at uniform temperature, so the current depends on temperature differences alone. For two spins it must be $j=g(\alpha,h/J)\,k(T_1-T_2)$. It remains to find $g$, to show that the steady state is indeed Boltzmann, and to extend the calculation to $N$ spins.

## The linearized equation

The energy is $-\sum_nJ_n\mathbf m_n\cdot\mathbf m_{n+1}-\sum_nh_nm_n^z$, with $J_n>0$ and $h_n=\mu B_n>0$, where $\mu$ is the moment of one spin. The stochastic Landau-Lifshitz-Gilbert equation is

$$\dot{\mathbf m}=-\gamma\,\mathbf m\times(\mathbf B+\mathbf b)+\alpha\,\mathbf m\times\dot{\mathbf m},\qquad
\langle b_i^a(t)b_j^{b}(t')\rangle=\frac{2\alpha kT_i}{\gamma\mu}\delta_{ij}\delta_{ab}\delta(t-t').$$

To first order $m^z=1$. The precession term gives $\dot m^x=-\gamma(m^yB^z-B^y)$ and $\dot m^y=-\gamma(B^x-m^xB^z)$. Adding $i$ times the second to the first gives $i\gamma(B^z\psi-B^\perp)$, with $B^\perp=B^x+iB^y$. For spin $i$, $\mu B^z$ is $h_i$ plus the adjoining exchange energies, and $\mu B^\perp$ is the sum of $J\psi$ over the neighbours. Hence $\mu(B^z\psi-B^\perp)_i=(A\psi)_i$, where

$$A_{nn}=h_n+J_{n-1}+J_n,\qquad A_{n,n+1}=A_{n+1,n}=-J_n,\qquad J_0=J_N=0 .$$

The damping term is $\alpha\,\hat z\times\dot{\mathbf m}$, which is $i\alpha\dot\psi$. Moving it to the left and using $i/(1-i\alpha)=(i-\alpha)/(1+\alpha^2)$,

$$\dot\psi=\frac{i-\alpha}{1+\alpha^2}\left[\frac{\gamma}{\mu}A\psi-\gamma\beta\right],\qquad \beta=b^x+ib^y,\quad \langle\beta_i\beta_j^*\rangle=\frac{4\alpha kT_i}{\gamma\mu}\delta_{ij}\delta(t-t').$$

Set $g_0=\gamma/[\mu(1+\alpha^2)]$. Since $|i-\alpha|^2=1+\alpha^2$, the noise feeds $\langle|\psi_i|^2\rangle$ at the rate $4\alpha g_0kT_i$.

For the current, note that with this sense of precession the angular momentum of a spin is $-(\mu/\gamma)\mathbf m$, so magnons raise its $z$ component by $(\mu/\gamma)(1-m^z)\approx(\mu/2\gamma)|\psi|^2$. Exchange with spin $n+1$ changes $(\mu/\gamma)m_n^z$ at the rate $-J_n(\mathbf m_n\times\mathbf m_{n+1})_z=-J_n\mathrm{Im}(\psi_n^*\psi_{n+1})$, so spin $n$ gains magnon angular momentum at the opposite rate. What leaves $n$ towards $n+1$ is

$$j_n=-J_n\,\mathrm{Im}\langle\psi_n^*\psi_{n+1}\rangle .$$

Dividing by $\hbar$ gives magnons per unit time.

## Two spins by hand

Let $J_1=J$, $h_1=h_2=h$ and $a=h+J$. The unknowns are $n_1=\langle|\psi_1|^2\rangle$, $n_2=\langle|\psi_2|^2\rangle$ and $\langle\psi_2\psi_1^*\rangle=r+is$, so that $j=-Js$. From $\dot\psi_1=g_0(i-\alpha)(a\psi_1-J\psi_2)+\text{noise}$,

$$\frac{1}{g_0}\frac{dn_1}{dt}=2\,\mathrm{Re}\{(i-\alpha)[an_1-J(r+is)]\}+4\alpha kT_1=2Js-2\alpha(an_1-Jr)+4\alpha kT_1 .$$

Spin 2 has the same equation with $s\to-s$. In the steady state

$$j=\alpha(2kT_1-an_1+Jr),\qquad -j=\alpha(2kT_2-an_2+Jr).$$

The cross-correlation receives no noise, because the baths are independent:

$$0=(i-\alpha)[a(r+is)-Jn_1]+(-i-\alpha)[a(r+is)-Jn_2].$$

The terms $\pm ia(r+is)$ cancel, leaving $-2\alpha a(r+is)-iJ(n_1-n_2)+\alpha J(n_1+n_2)=0$. Its imaginary part gives $s=-J(n_1-n_2)/(2\alpha a)$, so $n_1-n_2=2\alpha aj/J^2$. Subtracting the two balance equations gives $2j=\alpha[2k(T_1-T_2)-a(n_1-n_2)]$, and inserting the difference,

$$j=\frac{\alpha\,k(T_1-T_2)}{1+\alpha^2(h+J)^2/J^2}.$$

Equal temperatures give $j=0$. For weak damping the current is $\alpha k(T_1-T_2)$: the baths limit how fast magnons are supplied, and exchange drops out. For strong damping it falls as $1/\alpha$: each spin is held near its own bath, so $n_1-n_2$ tends to the constant $2k(T_1-T_2)/a$, and the out-of-phase correlation $s=-J(n_1-n_2)/(2\alpha a)$, which carries the current, shrinks. The in-phase part $r=J(n_1+n_2)/(2a)$ remains. The maximum lies at $\alpha=J/(h+J)$.

## The method for N spins

Collect the covariances in $C=\langle\psi\psi^\dagger\rangle$. The drift matrix is $g_0(i-\alpha)A$. Since $A$ is Hermitian, the steady Lyapunov equation, divided by $g_0$, is

$$i[A,C]-\alpha\{A,C\}+4\alpha\,\mathrm{diag}(kT_i)=0 .$$

Let $a_p$ and the columns of $V$ be the eigenvalues and eigenvectors of $A$. In this basis commutator and anticommutator become multiplications by $a_p-a_q$ and $a_p+a_q$, so the matrix equation splits into scalar ones. The algorithm is:

1. Build $A$ and diagonalize it.
2. Form $\Theta=V^\dagger\mathrm{diag}(kT_i)V$.
3. Set $\tilde C_{pq}=4\alpha\Theta_{pq}/[\alpha(a_p+a_q)-i(a_p-a_q)]$.
4. Return to sites, $C=V\tilde CV^\dagger$, and read off $j_n=\mathrm{Im}(A_{n,n+1}C_{n+1,n})$.

Because $h_n>0$ makes every $a_p$ positive, no denominator vanishes and the solution is unique. The cost is of order $N^3$. The closed form requires the same $\alpha$ on every site.

**Uniform temperature.** Now $\Theta_{pq}=kT\delta_{pq}$ and $C=2kTA^{-1}$. This is the covariance of the Boltzmann distribution for the energy $\tfrac12\psi^\dagger A\psi$, with $kT/a_p$ for each of the two components of a mode. Since $A$ is real, so is $C$, and every bond current vanishes, also when $J_n$ and $h_n$ vary along the chain.

**Local balance.** The diagonal of the Lyapunov equation shows where current arises. Because $(CA)_{ii}=(AC)_{ii}^*$, it reads $-2\,\mathrm{Im}(AC)_{ii}-2\alpha\,\mathrm{Re}(AC)_{ii}+4\alpha kT_i=0$. The first imaginary part is the net outflow $j_i-j_{i-1}$. With the site energy $e_i=\tfrac12\mathrm{Re}(AC)_{ii}$,

$$j_i-j_{i-1}=2\alpha(kT_i-e_i),\qquad j_0=j_N=0 .$$

Summing over sites gives $\sum e_i=\sum kT_i$. The ratio $e_i/k$ serves as a local magnon temperature.

**The converse.** Multiply the balance by $kT_i$ and sum. On the left, summation by parts gives $\sum_nj_nk(T_n-T_{n+1})$. On the right, $\sum(kT_i)^2=\sum_{pq}|\Theta_{pq}|^2$. With $s=a_p+a_q$ and $d=a_p-a_q$,

$$\sum_ikT_ie_i=\frac12\mathrm{Re}\sum_{pq}\frac{4\alpha|\Theta_{pq}|^2a_p}{\alpha s-id}=\sum_{pq}|\Theta_{pq}|^2\frac{\alpha^2s^2}{\alpha^2s^2+d^2}.$$

The last step takes the real part and replaces $a_p$ by $s/2$, since the other factors are symmetric in $p,q$. Therefore

$$\sum_nj_n\,k(T_n-T_{n+1})=2\alpha\sum_{pq}|\Theta_{pq}|^2\frac{d^2}{\alpha^2s^2+d^2}\ge0 .$$

If all currents vanish, each term must vanish, so $\Theta_{pq}(a_p-a_q)=0$. This means that $\mathrm{diag}(T_i)$ commutes with $A$, or $J_n(T_n-T_{n+1})=0$ on every bond. In this linear model the currents on an open chain all vanish if and only if the temperature is uniform.

A disordered seven-spin chain with $\alpha=0.08$ and random couplings and temperatures tests these statements. Drift and noise matrices were taken by numerical differentiation of the nonlinear equation. The covariance agrees with the modal formula to $2\times10^{-10}$ of its largest element, and both sides of the last identity are 0.04208. With equal baths, the largest current is $10^{-10}$ of the largest driven one.

A direct simulation of three nonlinear spins tests the noise strength and the linearization. It uses $\alpha=0.3$, $h=0.5J$ and bath energies $0.02J$, $0.01J$ and 0. The mean bond current is $(4.19\pm0.02)\times10^{-3}J$, against $4.22\times10^{-3}J$ from the linear theory. With all baths at $0.01J$ it is $(1.8\pm1.7)\times10^{-5}J$, consistent with zero.

## Where uniform temperature is not enough

The proof of zero current used a real $A$. A Dzyaloshinskii-Moriya energy $D\,\hat z\cdot(\mathbf m_n\times\mathbf m_{n+1})$ equals $D\,\mathrm{Im}(\psi_n^*\psi_{n+1})$ and changes the bond element to $-(J+iD)$, which is $-\bar Je^{i\phi}$. On an open chain the rotation $\psi_n\to e^{-i\phi n}\psi_n$ removes the phase. On a ring it generally cannot be removed.

At uniform temperature $C=2kTA^{-1}$ still holds, and the Gaussian free energy is $F=kT\ln\det A+\text{const}$. Since $\partial_\phi A_{n,n+1}=iA_{n,n+1}$ and $\partial_\phi A_{n+1,n}=-iA_{n+1,n}$,

$$\frac{dF}{d\phi}=kT\,\mathrm{tr}(A^{-1}\partial_\phi A)=-2kT\sum_n\mathrm{Im}[A_{n,n+1}(A^{-1})_{n+1,n}]=-\sum_nj_n .$$

For five sites, diagonal elements $2.3\bar J$ and $\phi=0.3$, the Lyapunov solution and the numerical derivative of $F$ both give $-0.134\,kT$ per bond. This is an equilibrium circulation that transfers no net angular momentum to any site.

## Two limits of a uniform chain

**Weak damping.** When $\alpha(a_p+a_q)\ll|a_p-a_q|$ for all pairs $p\neq q$, the off-diagonal $\tilde C_{pq}$ are negligible in $e_i$, and $\tilde C_{pp}=2\Theta_{pp}/a_p$ gives $e_i=\sum_pV_{ip}^2\Theta_{pp}$. Let $T$ fall linearly by $\Delta T$ from end to end. The mode weights $V_{ip}^2$ are mirror symmetric, so each $\Theta_{pp}=\sum_iV_{ip}^2kT_i$ equals $k\bar T$, and hence $e_i=k\bar T$. Summing the balance from site 1 to $n$,

$$j_n=2\alpha k\Delta T\sum_{i=1}^n\left[\frac12-\frac{i-1}{N-1}\right]=\alpha k\Delta T\,\frac{n(N-n)}{N-1}.$$

For $N=2$ this is the weak-damping result found by hand.

**Long damped chain.** Far from the ends, write $\mathrm{diag}(kT_i)=kT_0+\tau X$, where $X$ is the site number and $\tau$ the change of $kT$ per site. The term $kT_0$ gives no current. For the rest try $C=\tau(XA^{-1}+A^{-1}X+Z)$ with $Z$ translation invariant. As $[A,X]$ is translation invariant, it commutes with $A^{-1}$. Direct multiplication then gives $\{A,XA^{-1}+A^{-1}X\}=4X$ and $i[A,XA^{-1}+A^{-1}X]=2iA^{-1}[A,X]$. The first cancels the source, and what remains, $2iA^{-1}[A,X]=2\alpha AZ$, fixes $Z=iA^{-2}[A,X]/\alpha$.

On a plane wave $e^{iqn}$, $A$ becomes $a(q)=h+2J-2J\cos q$ and $[A,X]$ becomes $-ia'(q)$, so $Z(q)=a'/(\alpha a^2)$. Since $XA^{-1}+A^{-1}X$ is real, $Z$ alone contributes to the current:

$$j=-J\tau\int_{-\pi}^{\pi}\frac{dq}{2\pi}\sin q\,\frac{a'}{\alpha a^2}=-\frac{\tau}{2\alpha}\int_{-\pi}^{\pi}\frac{dq}{2\pi}\left(\frac{a'}{a}\right)^2 .$$

Put $\cosh\eta=1+h/2J$. The integrand is $\sin^2q/(\cosh\eta-\cos q)^2$. Integration by parts turns the integral into that of $\cos q/(\cosh\eta-\cos q)$, which is $-1+\cosh\eta/\sinh\eta$. Thus

$$j=\frac{k(T_n-T_{n+1})}{2\alpha}(\coth\eta-1).$$

The current rises as $\alpha$ when supply limits it and falls as $1/\alpha$ when transport does.

## A garnet-like bar

Consider a bar 100 nm long and $w=20$ nm wide and thick, with rough values in the regime of yttrium iron garnet: $M_s=140$ kA/m, exchange stiffness $A_{ex}=3.7$ pJ/m, $\alpha=10^{-3}$ and $B=0.2$ T. Cut it into $N=80$ slabs of thickness $\delta=1.25$ nm, and let the baths fall linearly from 301 to 299 K. Each slab first moves as one spin.

The slab moment is $\mu=M_sw^2\delta=7.0\times10^{-20}$ J/T, so $h=\mu B=87$ meV. The continuum energy between slabs, $A_{ex}w^2|\Delta\mathbf m|^2/\delta$, must equal $\tfrac12J|\Delta\mathbf m|^2$. Hence $J=2A_{ex}w^2/\delta=14.8$ eV. At the middle bond the weak-damping law gives

$$j_{40}=10^{-3}\times(0.0862\ \mathrm{meV/K})(2\ \mathrm K)\frac{40\times40}{79}=3.49\times10^{-3}\ \mathrm{meV}.$$

The full solution is $3.36\times10^{-3}$ meV, or 5.1 magnons per ns. Counting $2e$ per magnon, this is equivalent to about $4\times10^2$ A/cm². The weak law is 4% too high. It replaces the factor $d^2/(\alpha^2s^2+d^2)$ by one, but near the band top the closest levels differ by about $3\pi^2J/N^2=0.005J$, while $\alpha s\approx0.008J$.

The magnon temperature at the hot end is 300.002 K although the bath there is at 301 K. The balance gives the first bond current as $2\times10^{-3}\times0.0862\times0.998=1.72\times10^{-4}$ meV, as computed. Inside the bar the magnon temperature departs from 300 K by at most about 0.03 K. The magnons are nearly isothermal and still carry current, so here the local magnon temperature gradient does not determine it. With all baths at 300 K the largest current is $10^{-16}$ meV, which is rounding error.

With everything else fixed, the middle current is $3.5\times10^{-4}$, $3.4\times10^{-3}$, $2.3\times10^{-2}$, $5.3\times10^{-2}$ and $1.3\times10^{-2}$ meV for $\alpha=10^{-4}$, $10^{-3}$, $10^{-2}$, $10^{-1}$ and 1. The last value agrees with the long-chain law. The largest damping values serve to show the limit and are far from those of garnet.

## What the single chain leaves out

The largest omission is lateral motion. On a cubic mesh of 1.25 nm cells, each of the $16\times16$ lateral standing waves is an independent chain, because the temperature varies only along the bar. Its $A$ gains the constant $J(4-2\cos\kappa_y-2\cos\kappa_z)$, with $\kappa=\pi m/16$ and $m=0,\dots,15$ for each direction. Together the 256 channels carry 228 times the current of the first, equivalent to $9\times10^4$ A/cm². Classical theory gives every mode the thermal energy $kT$, so both currents depend on the cell size: with 2.5 nm cells the chain current is about half as large and the total about one seventh. The cell chosen is close to the garnet lattice constant.

Other effects are smaller. The loss of alignment $\langle|\psi|^2\rangle/2$ at mid-bar is 1% for the chain and 13% for all channels, so linearization is only moderately accurate for the whole bar. Quantum statistics replaces $k$ in the thermal response of a mode by $k(x/2)^2/\sinh^2(x/2)$, with $x=\hbar\omega/kT$, the derivative of $\hbar\omega/(e^x-1)$ with respect to $T$. Averaged over modes it is 0.99 for the chain and 0.93 for all channels. For magnetization along the bar, a shape field adds to $B$. It is $\mu_0M_s/2=88$ mT for a very long bar and about 65 mT for this one. Even the larger value leaves the middle current unchanged to the four digits computed, as expected from a weak-damping law without $h$.

Scattering that conserves magnon number can be estimated by diffusion. Let $u$ be the magnon temperature and $j\propto-u'$. The balance becomes $\lambda^2u''=u-T$, where $\lambda^2=l\,l_\alpha$, $l$ is the scattering path and $l_\alpha$ the distance travelled in the damping time $1/(2\alpha\omega)$. For a mid-band magnon $l_\alpha=\delta\,2J/[2\alpha(h+2J)]=623$ nm. With gradient $-G$ and $u'=0$ at both ends, the solution is $u=T+\lambda G\sinh(x/\lambda)/\cosh s$, with $s=L/2\lambda$. The central gradient is $-G(1-1/\cosh s)$. Its limit for large $\lambda$ is $-Gs^2/2$, the supply-limited case, so scattering multiplies the current by

$$\frac{2(1-1/\cosh s)}{s^2}.$$

For this magnon of the laterally uniform chain, an assumed $l=5$ nm gives $\lambda=56$ nm and a factor 0.75. Averaging over the modes of the chain gives 0.69 if each mode keeps its own temperature and 0.86 if all share one. Magnons in the higher lateral channels have larger $\omega$ and therefore shorter $l_\alpha$. Replacing $h+2J$ by $h+6J$, the middle of the band for all channels, lowers the factor to about one half, and slower magnons lose still more.

Set beside a real garnet device, the magnetic parameters are ordinary, though $\alpha=10^{-3}$ is high for good crystals. The gradient of 2 K per 100 nm is far steeper than in a millimetre-sized sample under a few kelvin. The chain model also assumes free flight between damping events. With the assumed $l=5$ nm, the estimate above lowers the current of the single chain by roughly 15 to 30% and that of the whole bar by half or more. A shorter $l$ lowers both further. The ampere values are spin currents inside the bar. A metal contact would change the closed-end condition $j_N=0$, and its interface and charge conversion would determine the measured signal. The main computed values are listed in the numerical output.

## Table of computed values

```
TESTS (dimensionless)
modal vs nonlinear-LLG covariance, rel. error 1.6e-10
uniform/driven current, disordered chain 1.4e-10
sum j*(kT drop): bonds 0.042080, modes 0.042080
ring, phase 0.3 rad: current per bond -0.13401 kT
ring, -dF/dphase per bond -0.13401 kT
bulk law, computed/formula 1.000000
simulated driven current 0.004194 +- 0.000020 J
linear-theory driven current 0.004221 J
simulated uniform current 0.000018 +- 0.000017 J
sum |psi|^2: simulated 0.05825, linear 0.05905
EXAMPLE INPUTS (rough garnet-like values)
Ms 140 kA/m, exchange stiffness 3.7 pJ/m
damping 1e-03, field 0.2 T
slab 1.25 nm, width 20 nm, N 80
length 100 nm, baths 301 to 299 K
EXAMPLE RESULTS, laterally uniform channel
slab moment 7.000e-20 J/T
bond energy J 14.780 eV, field energy h 87.38 meV
bond  1: j 1.720e-04 meV, weak law 1.723e-04 meV
bond 20: j 2.532e-03 meV, weak law 2.618e-03 meV
bond 40: j 3.358e-03 meV, weak law 3.491e-03 meV
bond 60: j 2.532e-03 meV, weak law 2.618e-03 meV
bond 79: j 1.720e-04 meV, weak law 1.723e-04 meV
mid current 5.102 magnons/ns
mid current, 2e per magnon 4.087e+02 A/cm2
largest current at uniform 300 K 1.3e-16 meV
magnon temperature: hot end 300.0020 K
magnon temperature: cold end 299.9980 K
alpha 1e-04: mid j 3.488e-04, weak 3.491e-04, bulk 1.313e+02 meV
alpha 1e-03: mid j 3.358e-03, weak 3.491e-03, bulk 1.313e+01 meV
alpha 1e-02: mid j 2.332e-02, weak 3.491e-02, bulk 1.313e+00 meV
alpha 1e-01: mid j 5.286e-02, weak 3.491e-01, bulk 1.313e-01 meV
alpha 1e+00: mid j 1.319e-02, weak 3.491e+00, bulk 1.313e-02 meV
NEGLECTED EFFECTS
lateral channels 256, total/chain 227.9
all-channel current 9.312e+04 A/cm2
alignment loss: chain 0.0114, all 0.1297
top magnon energy: chain 15.70 meV
top magnon energy: all 46.77 meV
kT at 300 K 25.85 meV
quantum response factor: chain 0.989, all 0.930
shape field 88.0 mT, current ratio 1.0000
damping-limited path 623 nm
assumed scattering path 5 nm
spread length 55.8 nm, factor 0.748
```
